# From an Arrhenius prefactor to an Eyring activation entropy

## Problem

A metal trialkyl vapour, diluted in hydrogen, passes through a hot-wall deposition reactor. Its first decomposition step is the loss of one methyl radical, a unimolecular reaction with rate constant $k$. In the high-pressure limit the Arrhenius prefactor at $T=800$ K is $A=10^{15.5}\ \mathrm{s^{-1}}$. The activation energy is taken as $E_a=250$ kJ/mol, a rough value for this kind of bond fission. No particular compound is meant.

The Arrhenius quantities are defined by the tangent to $\ln k$ at the stated temperature:

$$E_a=RT^2\frac{d\ln k}{dT},\qquad A=k\,e^{E_a/RT}.$$

The Eyring equation, with transmission coefficient 1, is

$$k=\frac{k_BT}{h}\,e^{-\Delta G^\ddagger/RT},\qquad \Delta G^\ddagger=\Delta H^\ddagger-T\Delta S^\ddagger .$$

(a) Derive the relation between $A$ and $\Delta S^\ddagger$, without assuming that $\Delta H^\ddagger$ and $\Delta S^\ddagger$ are independent of temperature.

(b) Evaluate $\Delta S^\ddagger$ at 800 K. How does an uncertainty in $\log_{10}A$ affect it?

(c) What happens if $A$ is equated to $(k_BT/h)e^{\Delta S^\ddagger/R}$ instead?

(d) Find $\Delta H^\ddagger$, $\Delta G^\ddagger$, $k$ and the half-life at 800 K, and compare the Arrhenius and Eyring rates.

(e) Use a harmonic model to decide whether the sign and size of the entropy are plausible. In the reactant, one metal–carbon stretch lies at 500 cm⁻¹, two rocking modes at 700 cm⁻¹ and two bending modes at 150 cm⁻¹. In the transition state the stretch has become the reaction coordinate, the rocks lie at 200 cm⁻¹ and the bends at 60 cm⁻¹. All other modes are unchanged, and three equivalent bonds can break.

(f) Estimate how a finite fitting range, tunnelling and a finite reactor pressure would alter the entropy inferred from a measured prefactor.

## Solution

### (a) The relation

One reactant molecule forms one transition state of the same mass. In an ideal gas, a change of standard pressure therefore shifts the translational entropies of both by the same amount, and $\Delta S^\ddagger$ does not depend on that choice. This would fail for a bimolecular reaction, in which two molecules form one transition state.

Take the logarithm of the Eyring equation:

$$\ln k=\ln\frac{k_B}{h}+\ln T-\frac{\Delta G^\ddagger}{RT}.$$

Its derivative requires that of $\Delta G^\ddagger/T$. At fixed standard pressure, $d\Delta G^\ddagger/dT=-\Delta S^\ddagger$, so the quotient rule gives

$$\frac{d}{dT}\left(\frac{\Delta G^\ddagger}{T}\right)
=-\frac{\Delta S^\ddagger}{T}-\frac{\Delta G^\ddagger}{T^2}
=-\frac{T\Delta S^\ddagger+\Delta G^\ddagger}{T^2}
=-\frac{\Delta H^\ddagger}{T^2}.$$

This is the Gibbs–Helmholtz relation. It holds for temperature-dependent $\Delta H^\ddagger$ and $\Delta S^\ddagger$, because their variation is already contained in $d\Delta G^\ddagger/dT=-\Delta S^\ddagger$. Hence

$$\frac{d\ln k}{dT}=\frac1T+\frac{\Delta H^\ddagger}{RT^2},$$

and multiplication by $RT^2$ gives

$$E_a=\Delta H^\ddagger+RT.$$

The extra $RT$ comes from the factor $T$ in $k_BT/h$. Now insert this activation energy into the definition of $A$:

$$A=\frac{k_BT}{h}\exp\left(-\frac{\Delta G^\ddagger}{RT}\right)
\exp\left(\frac{\Delta H^\ddagger+RT}{RT}\right)
=\frac{k_BT}{h}\exp\left(1+\frac{\Delta H^\ddagger-\Delta G^\ddagger}{RT}\right).$$

Since $\Delta H^\ddagger-\Delta G^\ddagger=T\Delta S^\ddagger$, the enthalpy drops out:

$$A=e\,\frac{k_BT}{h}\,e^{\Delta S^\ddagger/R},
\qquad
\Delta S^\ddagger=R\ln\frac{Ah}{e\,k_BT}.$$

The first $e$ is the number 2.718…, left behind by the $RT$ in $E_a$. The activation energy is not needed to find the entropy.

### (b) The activation entropy

At 800 K the universal frequency factor is

$$\frac{k_BT}{h}=1.6669\times10^{13}\ \mathrm{s^{-1}},$$

and multiplication by $e$ gives $4.5312\times10^{13}\ \mathrm{s^{-1}}$. This is the prefactor of a reaction with zero activation entropy at 800 K. The given prefactor is $10^{15.5}=3.1623\times10^{15}\ \mathrm{s^{-1}}$, so

$$\frac{Ah}{e\,k_BT}=\frac{3.1623\times10^{15}}{4.5312\times10^{13}}=69.79,
\qquad \ln 69.79=4.2455.$$

With $R=8.3145$ J/mol/K,

$$\Delta S^\ddagger=8.3145\times4.2455=35.30\ \text{J/mol/K}.$$

The result is about $+35$ J/mol/K, or $+8.4$ cal/mol/K. At equal $\Delta H^\ddagger$, this entropy makes the reaction about 70 times faster than one with $\Delta S^\ddagger=0$.

An error in $\log_{10}A$ enters through

$$\delta(\Delta S^\ddagger)=R\ln10\;\delta(\log_{10}A)
=(19.14\ \text{J/mol/K})\,\delta(\log_{10}A).$$

If 15.5 is a number rounded to one decimal, it may be off by up to 0.05, which corresponds to about 1 J/mol/K. An experimental uncertainty of 0.3 in the logarithm would correspond to nearly 6 J/mol/K. The decimals of 35.30 serve to follow the arithmetic and do not express the accuracy of the entropy.

The temperature must be stated with the result. If $A$ is constant over a range of temperature, then

$$\frac{d\Delta S^\ddagger}{dT}=-\frac RT .$$

A constant $A$ implies a constant $E_a$, because the definitions give $d\ln A/dT=(1/RT)\,dE_a/dT$. Then $\Delta H^\ddagger=E_a-RT$ has the derivative $-R$, in agreement with the thermodynamic relation $d\Delta H^\ddagger/dT=T\,d\Delta S^\ddagger/dT$. The effect is small: between 700 and 900 K the entropy falls by $R\ln(900/700)$, about 2 J/mol/K.

### (c) The missing factor

Without the factor $e$, the inferred entropy is

$$R\ln\frac{Ah}{k_BT}=\Delta S^\ddagger+R\ln e=\Delta S^\ddagger+R=43.61\ \text{J/mol/K}.$$

It is too large by $R$. If this value is combined with the correct enthalpy $\Delta H^\ddagger=E_a-RT$, the Eyring rate is multiplied by $e^{R/R}=e$, and is 2.718 times too large.

Taking $\Delta H^\ddagger=E_a$ as well would hide the error at 800 K. The enthalpy is then too large by $RT$, which lowers the rate by the same factor $e$. The rate constant at 800 K comes out right, but its slope does not: the Eyring expression now has the activation energy $E_a+RT$. The two mistakes cancel in the value of the rate at one temperature, not in its temperature dependence.

### (d) The rate constant

At 800 K, $RT=6.6516$ kJ/mol. Therefore

$$\Delta H^\ddagger=250.0-6.652=243.35\ \text{kJ/mol},$$

$$T\Delta S^\ddagger=800\times35.30\ \text{J/mol}=28.24\ \text{kJ/mol},$$

$$\Delta G^\ddagger=243.35-28.24=215.11\ \text{kJ/mol}.$$

The Arrhenius expression gives

$$k=3.1623\times10^{15}\,\exp\left(-\frac{250.0}{6.6516}\right)\mathrm{s^{-1}}
=0.150\ \mathrm{s^{-1}},$$

and the Eyring expression gives

$$k=1.6669\times10^{13}\,\exp\left(-\frac{215.11}{6.6516}\right)\mathrm{s^{-1}}
=0.150\ \mathrm{s^{-1}}.$$

They agree, as they must when the conversion is consistent. For first-order decay the half-life is

$$t_{1/2}=\frac{\ln2}{k}=4.6\ \text{s}.$$

A gas that spends 1 s at 800 K would lose the fraction $1-e^{-0.150}$, or about 14%, by this reaction alone. These rates depend strongly on the rough value of $E_a$; the entropy at given $A$ does not.

### (e) Why the entropy can be positive

Let $q$ be the partition function of the reactant and $q^\ddagger$ that of the transition state without its reaction coordinate, each measured from its own zero-point level. Let $E_0$ be the difference between these levels and $n$ the number of equivalent bonds. Transition-state theory gives

$$k=n\frac{k_BT}{h}\frac{q^\ddagger}{q}e^{-E_0/RT}.$$

Comparison with the Eyring equation yields

$$\Delta G^\ddagger=E_0-RT\ln n-RT\ln\frac{q^\ddagger}{q}.$$

Since $\Delta S^\ddagger=-d\Delta G^\ddagger/dT$,

$$\Delta S^\ddagger=R\ln n+R\ln\frac{q^\ddagger}{q}
+RT\frac{d}{dT}\ln\frac{q^\ddagger}{q}.$$

The last two terms are the entropy of the transition state minus that of the reactant. For a harmonic mode of wavenumber $\tilde\nu$, define $u=hc\tilde\nu/k_BT$. Summing the levels gives $q=1/(1-e^{-u})$. Because $du/dT=-u/T$,

$$T\frac{d\ln q}{dT}=-u\,\frac{d\ln q}{du}=\frac{u}{e^u-1},$$

and the entropy of the mode is

$$S(\tilde\nu)=R\left[\frac{u}{e^u-1}-\ln(1-e^{-u})\right].$$

For the lost stretch at 500 cm⁻¹, $u=0.90$ at 800 K and $S=9.47$ J/mol/K. If nothing else changed, the entropy per bond would be $-9.47$ J/mol/K. Loss of the stretch alone therefore lowers the entropy. The threefold count and the change in overall rotation, both treated below, would bring the total without softening to $-0.3$ and then to about $+5$ J/mol/K, still far below the value of part (b).

The softer rocks and bends have more closely spaced levels, and more of these levels are populated. With the given wavenumbers, the sum over modes changes the entropy per bond from $-9.47$ to $+25.59$ J/mol/K. Softening thus contributes $25.59+9.47=35.06$ J/mol/K.

The classical limit shows where this number comes from. For $u\ll1$, $u/(e^u-1)\to1$ and $1-e^{-u}\to u$, so $S\to R(1-\ln u)$. Lowering a wavenumber from $\tilde\nu$ to $\tilde\nu^\ddagger$ then adds $R\ln(\tilde\nu/\tilde\nu^\ddagger)$. For the four modes,

$$2R\ln\frac{700}{200}+2R\ln\frac{150}{60}\approx36\ \text{J/mol/K},$$

close to the quantum value of 35.06 J/mol/K.

The three equivalent bonds add $R\ln3=9.13$ J/mol/K, since any of them can break. The total is

$$\Delta S^\ddagger_{\rm model}=25.59+9.13=34.72\ \text{J/mol/K}.$$

The relation from part (a) can be tested on this model, in which $\Delta H^\ddagger$ and $\Delta S^\ddagger$ vary with temperature. The entropy 34.72 J/mol/K was obtained by summing over level populations. Numerical differentiation of the partition-function rate separately gives $\log_{10}(A/\mathrm{s^{-1}})=15.47$. Insertion of the entropy into $A=e(k_BT/h)e^{\Delta S^\ddagger/R}$ gives the same value.

The closeness to 15.5 is no prediction, because the transition-state wavenumbers were chosen to give an entropy of this size. The model shows that moderate softening is sufficient; it does not prove that these modes soften in a real molecule. It also shows what the total entropy contains. With the threefold count removed, the value from part (b) becomes $35.30-9.13=26.2$ J/mol/K per bond. A calculation for one bond that omits rotational symmetry numbers should be compared with this smaller number. If symmetry numbers are included, the factor 3 is already present: for the planar model below they are 6 for the reactant and 2 for the transition state. The comparison is then with 35.3 J/mol/K, and $R\ln3$ must not be added again.

The model leaves out the change in overall rotation. To estimate it, place a central mass of 70 u and three groups of 15 u in a plane, with bonds of 0.20 nm at 120°. Stretch one bond to 0.35 nm. About the centre of mass, the principal moments change from $(0.90,0.90,1.80)$ to $(0.90,2.09,2.99)$ u nm². The classical rotational partition function is proportional to the square root of their product, with the same power of $T$ in both structures. The entropy change is therefore

$$\frac R2\ln\frac{0.90\times2.09\times2.99}{0.90\times0.90\times1.80}
\approx5.6\ \text{J/mol/K}.$$

Including it would raise the model total to about 40 J/mol/K. This correction belongs to the molecular model. The conversion in part (b) is unaffected, because the given $A$ already contains every contribution to the entropy.

### (f) From a measured prefactor to the entropy

The formula requires a tangent prefactor in the high-pressure limit. If a measured rate is $k$ times a correction factor $\phi(T)$, the definition of $A$ gives

$$\delta\ln A=\ln\phi+T\frac{d\ln\phi}{dT},
\qquad \delta(\Delta S^\ddagger)=R\,\delta\ln A.$$

The second term matters because a factor that varies with temperature also changes the apparent activation energy.

**Fitting range.** Take an Eyring rate with constant $\Delta H^\ddagger$ and $\Delta S^\ddagger$, and fit a straight line to $\ln k$ against $1/T$ at nine equally spaced temperatures from 700 to 900 K. Compared with the tangent at 800 K, the inferred entropy shifts by $-0.06$ J/mol/K. The curvature is negligible for this window centred on 800 K; a window from 600 to 800 K gives $-1.2$ J/mol/K. A finite range matters more because the intercept is extrapolated to $1/T=0$, which amplifies errors of measurement. Random scatter of 5% in the nine rates gives a standard deviation of 1.7 J/mol/K in the entropy for 700 to 900 K, and 4.3 J/mol/K for 760 to 840 K. If the gas is $\delta T=5$ K hotter than recorded, $\ln\phi\approx E_a\,\delta T/RT^2$ varies as $T^{-2}$, so $\delta\ln A\approx-\ln\phi$ and the shift is about $-2$ J/mol/K.

**Tunnelling.** The Wigner correction is $\phi=1+u^2/24$, where $u$ now belongs to the imaginary wavenumber of the barrier. With a rough magnitude of 200 cm⁻¹, $\phi=1.0054$. For such a small correction, $\ln\phi\approx u^2/24$ is proportional to $T^{-2}$. Thus $T\,d\ln\phi/dT\approx-2\ln\phi$, and $\delta\ln A\approx-\ln\phi$. Tunnelling raises the rate but slightly lowers the apparent prefactor, because it helps more at lower temperature. The entropy shift is $-0.04$ J/mol/K. This estimate presumes a potential maximum. Fission into two radicals usually has none: the energy rises steadily toward that of the fragments, and there is no barrier to tunnel through. The quantum correction is then smaller still, and negligible in either case.

**Pressure.** At finite pressure, collisions do not fully replace the energetic molecules that decompose. A simple estimate treats the molecule as $s$ classical oscillators with energy-dependent decay rate

$$k(E)=A\left(1-\frac{E_a}{E}\right)^{s-1},\qquad E>E_a.$$

Let $\omega$ be the effective collision rate. In a steady state, collisions supply molecules at energy $E$ at a rate proportional to $\omega P(E)$, where $P(E)$ is the thermal distribution. They are removed with total rate constant $\omega+k(E)$. The populated fraction is therefore $P(E)\,\omega/[\omega+k(E)]$, and

$$k_{\rm uni}=\int_{E_a}^{\infty}P(E)\,\frac{\omega\,k(E)}{\omega+k(E)}\,dE .$$

With $y=E/RT$ and $b=E_a/RT$, the distribution is $y^{s-1}e^{-y}/\Gamma(s)$. For $\omega\to\infty$ the integral becomes

$$\frac{A}{\Gamma(s)}\int_b^\infty(y-b)^{s-1}e^{-y}\,dy=Ae^{-b},$$

which is the high-pressure Arrhenius rate. For $\omega\to0$ the rate becomes $\omega$ times the fraction of molecules above threshold: each activated molecule decomposes before its next collision.

The rough parameters are $s=18$, a collision cross-section of 0.5 nm², a collision efficiency of 0.2, and masses of 2 u for hydrogen and 115 u for the precursor. At 100 Torr and 800 K they give $\omega=3.5\times10^8\ \mathrm{s^{-1}}$. The temperature derivative is taken at fixed pressure.

| Pressure | $k_{\rm uni}/k$ | Shift of inferred entropy |
|---|---|---|
| 100 Torr | 0.87 | $-9.0$ J/mol/K |
| 760 Torr | 0.96 | $-2.8$ J/mol/K |

At 100 Torr the rate is only 13% below its high-pressure value, yet the inferred entropy drops to about 26 J/mol/K. The reduced rate itself accounts for $R\ln0.866=-1.2$ J/mol/K. The remaining $-7.8$ J/mol/K comes from the slope: falloff becomes stronger as the temperature rises, which lowers the apparent activation energy by about 6 kJ/mol. The apparent $\log_{10}A$ is lower by $9.0/19.14=0.47$. A nearly correct rate constant can therefore conceal an altered prefactor.

The size of the shift depends strongly on the rough parameters. At 100 Torr it is $-19$ J/mol/K for $s=14$ and $-2.8$ J/mol/K for $s=24$. At $s=18$ it runs from $-16$ to $-3.7$ J/mol/K as the collision efficiency goes from 0.05 to 1. A quantum count of states (RRKM theory) with the modes of part (e), rough wavenumbers for the remaining modes of a trimethyl compound and the same $\omega$ gives $k_{\rm uni}/k\approx0.97$ to $0.98$ and a shift of only about $-2$ J/mol/K at 100 Torr. This small value rests on the fixed efficiency of 0.2. If collisions instead move the molecule in small energy steps, with an average downward step of 200 to 500 cm⁻¹, a master equation on the same state counts gives $k_{\rm uni}/k$ between 0.82 and 0.95 and shifts between $-14$ and $-5$ J/mol/K. The table shows the sign and the mechanism of the effect, not its size for a real precursor.

**The real reactor.** At 100 Torr, finite pressure outweighs curvature of the Arrhenius plot and tunnelling. It is about 9 J/mol/K in the classical model with $s=18$ and between 2 and 14 J/mol/K in the quantum state count, depending on the treatment of energy transfer, so its size must be computed for the actual molecule and bath gas. Scatter in the rates and errors in the temperature add a few J/mol/K. Real reactors may also consume the precursor on hot walls or by reaction with radicals. A prefactor fitted to the total loss then describes several reactions, and its conversion does not give the activation entropy of bond fission. The size of that error depends on the reactor and is not estimated here.

The value of about $+35$ J/mol/K therefore applies to the stated high-pressure unimolecular prefactor at 800 K.

## Computed results

```
temperature: 800 K
log10 of prefactor in 1/s: 15.5
prefactor A: 3.1623e+15 1/s
gas constant R: 8.3145 J/mol/K
kB T/h: 1.6669e+13 1/s
e kB T/h: 4.5312e+13 1/s
ratio A/(e kB T/h): 69.79
ln of ratio: 4.2455
activation entropy: 35.30 J/mol/K
activation entropy: 8.44 cal/mol/K
entropy if e is forgotten: 43.61 J/mol/K
rate error if e is forgotten: factor 2.718
Ea (rough input): 250.0 kJ/mol
RT: 6.652 kJ/mol
activation enthalpy: 243.35 kJ/mol
T times activation entropy: 28.24 kJ/mol
activation Gibbs energy: 215.11 kJ/mol
rate constant, Arrhenius: 0.1503 1/s
rate constant, Eyring: 0.1503 1/s
half-life: 4.61 s
entropy change per decade of A: 19.14 J/mol/K
model reactant modes: [500.0, 700.0, 700.0, 150.0, 150.0] 1/cm
model transition-state modes: [200.0, 200.0, 60.0, 60.0] 1/cm
entropy of lost stretch: 9.47 J/mol/K
model entropy per bond, no softening: -9.47 J/mol/K
model entropy per bond, softened: 25.59 J/mol/K
number of equal bonds: 3
entropy from equal bonds: 9.13 J/mol/K
model total entropy: 34.72 J/mol/K
model log10 of A in 1/s: 15.47
main result per single bond: 26.16 J/mol/K
bond length, reactant: 0.20 nm
bond length, stretched: 0.35 nm
rotation omitted from model: 5.62 J/mol/K
fit window: 700 to 900 K
apparent entropy shift, fit window: -0.058 J/mol/K
barrier wavenumber (rough): 200 1/cm
tunnelling factor: 1.0054
apparent entropy shift, tunnelling: -0.044 J/mol/K
effective oscillators (rough): 18
collision cross-section (rough): 0.5 nm^2
collision efficiency (rough): 0.2
effective collisions, 100 Torr: 3.54e+08 1/s
k/k_high-pressure at 100 Torr: 0.866
apparent entropy shift, 100 Torr: -9.00 J/mol/K
k/k_high-pressure at 760 Torr: 0.964
apparent entropy shift, 760 Torr: -2.83 J/mol/K
```
